Why the lowest direct absorption edge of Cu2O is weak

**Result**

The states on both sides of the lowest direct gap of cuprous oxide are even under inversion at zone centre, k = 0. The momentum operator is odd, so its element between them vanishes there. Away from k = 0 odd states mix in, and the element grows as Ck. Compared with an allowed edge of momentum element P and the same gap, masses and spin structure, the absorption is smaller by

(2/3)(C/P)² k² without electron-hole attraction,

(2/3)(C/P)² (k² + 1/a²) with it,

where a is the exciton radius. Attraction thus makes the absorption finite at the gap, but it stays weak because a is large on the atomic scale. Phonon-assisted absorption adds a background.

The algebra uses atomic units (ħ = m = e = 1, c ≈ 137). Bands are parabolic and isotropic, with reduced mass μ. The relativistic correction to the momentum operator is neglected.

**Contribution 1: the dipole element at k = 0**

The Cu nuclei sit at R_s = (0,0,0), (0,½,½), (½,0,½) and (½,½,0) in units of the cubic cell edge. The Bloch sum of an orbital φ at k = 0 is

f(r) = Σ_R φ(r − R_s − R), with R a lattice vector.

If φ(−r) = πφ(r), with π = ±1, then

f(−r) = π Σ_R φ(r + R_s + R) = π Σ_R′ φ(r − R_s − R′) = π f(r),

with R′ = −R − 2R_s, which is a lattice vector because 2R_s is one. Cu s and d sums are therefore even, and Cu p sums are odd. The two O sites, (¼,¼,¼) and (¾,¾,¾), are exchanged by inversion, so O orbitals form both even and odd combinations.

A level at k = 0 has definite parity unless levels of opposite parity coincide. One with any Cu s or d weight must be even, since an odd function has no overlap with an even sum. The orbital character is an input here: the conduction edge c is mainly Cu 4s (symmetry A1g), and the valence edge v is Cu 3d mixed with O 2p (symmetry T2g). Inserting inversion on both sides of the operator gives

⟨c|p|v⟩ = −⟨c|p|v⟩ = 0.

**Contribution 2: the term linear in k**

The periodic part u of a Bloch state obeys the Hamiltonian H₀ + k·p + k²/2. To first order in k,

|u_v⟩ = |v⟩ + Σ_m |m⟩ (k·p_mv)/(E_v − E_m),

⟨u_c| = ⟨c| + Σ_m ⟨m| (k·p_cm)/(E_c − E_m).

The optical element is ⟨u_c|p + k|u_v⟩. Its k term vanishes because u_c and u_v are orthogonal. The terms linear in k are

p^i(k) = Σ_m Σ_j k_j [p^i_cm p^j_mv/(E_v − E_m) + p^j_cm p^i_mv/(E_c − E_m)].

Each product has two odd operators, so parity permits it if m is odd. Since p has symmetry T1u and c is fully symmetric, m must be a T1u state.

Cubic symmetry fixes the direction dependence. Take the valence orbital yz.

- A half-turn about x leaves yz unchanged, so p_i k_j must be unchanged too: i and j are both x, or both lie in {y, z}.
- A half-turn about y reverses yz, so p_i k_j must change sign: one index is y and the other is not.
- The mirror exchanging y and z makes the two surviving coefficients equal.

For polarization e, the elements from yz, zx and xy are therefore C t_b, with

t = (e_y k_z + e_z k_y, e_z k_x + e_x k_z, e_x k_y + e_y k_x).

If e and k lie along the same cube axis, t = 0. If both lie along a body diagonal, |t|² = 4k²/3. Linear growth thus has a direction-dependent slope, which can be zero.

For one T1u level X_j, set ⟨c|p_i|X_j⟩ = iPδ_ij and ⟨X_j|p_i|b⟩ = iQ|ε_jib|, where b = 1, 2, 3 denotes yz, zx, xy. The factor i² = −1 reverses the denominators:

C = PQ [1/(E_m − E_v) + 1/(E_m − E_c)].

Several levels add with the signs of their own PQ and denominators, so they can partly cancel.

The example uses round couplings P = Q = 0.5 ħ/Å (0.2646 atomic units), a gap of 2.1 eV, and a remote level 10 eV above the conduction edge. With 1 hartree = 27.211 eV,

C = 0.2646² × 27.211 × (1/12.1 + 1/10) = 0.348.

**Contribution 3: spin and direction**

Cubic symmetry fixes the form of spin-orbit coupling in the triplet, a multiple of l·σ, but not its size or sign. For atomic d orbitals yz, zx, xy the orbital angular momentum is minus that of three p orbitals. In the crystal the factor depends on the mixture: over the three Cu d triplets of T2g symmetry it ranges from −1 to +3/2, for d(z²) orbitals along the O-Cu-O bonds it is 0, and for the O 2p triplet it is +1. The value and sign of Δ are therefore inputs. With (l_a)_bd = −iε_abd, spin-orbit coupling is −(Δ/3) l·σ. Consider the doublet

|D_χ⟩ = (1/√3) Σ_b |b⟩ σ_b|χ⟩.

Using σ_aσ_d = δ_ad + iε_adg σ_g, the action of l·σ on its component b is

Σ_ad (−iε_abd) σ_aσ_d = Σ_adg ε_abd ε_adg σ_g = −2σ_b.

The doublet energy is +2Δ/3. The trace of l·σ is zero, so the remaining quartet has eigenvalue +1 and energy −Δ/3. For Δ > 0 the doublet is the valence edge.

Its element to the conduction spins is (C/√3)⟨χ′|t·σ|χ⟩. Summing the square over both doublets gives

W = (C²/3) Tr[(t·σ)²] = (2/3)C²|t|².

Averaging over directions of k uses ⟨k_i k_j⟩ = δ_ij k²/3. The cross terms drop out, and each e_i² occurs twice, so ⟨|t|²⟩ = 2k²/3 and

⟨W⟩ = (4/9)C²k².

The allowed reference edge has Pe in place of Ct, so W = (2/3)P². It is a hypothetical comparison edge.

**Absorption without attraction**

For a vector potential A₀e cos ωt, the golden-rule rate per volume is 2π(A₀/2c)²S, where S is W summed over k per volume and energy. The energy flux is n_r ω²A₀²/(8πc), with n_r the refractive index. The absorbed power ω × rate, divided by the flux, gives

α = 4π²S/(n_r cω).

At energy E above the gap, k² = 2μE, and

S = (1/2π²) ∫ dq q² ⟨W(q)⟩ δ(q²/2μ − E) = μk⟨W(k)⟩/(2π²).

Hence S grows as E^(3/2) at the forbidden edge and as E^(1/2) at the allowed one. Their ratio is

[(4/9)C²k²]/[(2/3)P²] = (2/3)(Ck/P)².

Take electron and hole masses 1.0 and 0.6, so μ = 0.375, and E = 0.05 eV. Then k = 0.0702 Å⁻¹ and Ck = 0.0244 ħ/Å:

ratio = (2/3)(0.0244/0.5)² = 1.6 × 10⁻³.

With n_r = 3 and ω = 2.15 eV = 0.0790 hartree, the allowed coefficient is

α = (4/3)P²μk/(n_r cω) = (4/3)(0.2646²)(0.375)(0.0371)/(3 × 137 × 0.0790) = 4.0 × 10⁻⁵ per bohr,

or about 7560 cm⁻¹. The forbidden one is 12 cm⁻¹.

**Contribution 4: electron-hole attraction**

An exciton is a superposition of pairs with envelope φ. A constant momentum element sums to an amplitude proportional to φ(0). An element linear in k gives the gradient of φ at zero separation, because k becomes −i∇. The allowed edge therefore samples s waves and the forbidden edge p waves.

With a = ε/μ, the radial function u_l obeys

u″ + [k² + 2/(ar) − l(l+1)/r²]u = 0.

Setting u = r^(l+1) e^(ikr) f, z = −2ikr and γ = 1/(ka) turns this into

z f″ + (2l + 2 − z) f′ − (l + 1 − iγ) f = 0,

with primes now derivatives in z. The regular solution is the confluent hypergeometric function M(l+1−iγ, 2l+2, z). Its large-r form makes u a sum of two conjugate waves, with total amplitude

A_l = 2(2l+1)! e^(−πγ/2) / [(2k)^(l+1) |Γ(l+1+iγ)|].

Since u starts as r^(l+1) with unit coefficient, fixing the outgoing amplitude multiplies the squared short-range coefficient, relative to free motion, by

[A_l(γ=0)/A_l]² = e^(πγ)|Γ(l+1+iγ)|²/(l!)².

Using |Γ(1+iγ)|² = πγ/sinh πγ and Γ(2+iγ) = (1+iγ)Γ(1+iγ), the factors are

F₀ = 2πγ/(1 − e^(−2πγ)) for the allowed edge,

F₁ = F₀(1 + γ²) for the forbidden edge.

Because k²(1 + γ²) = k² + 1/a², the second ratio in the opening follows. As k → 0, kF₀ → 2π/a, so both edges start at a finite height and the E^(3/2) onset is lost.

For permittivity ε = 7.5, a = 20 bohr = 1.06 nm, and the exciton Rydberg is 0.0907 eV. At E = 0.05 eV, γ² = 0.0907/0.05 = 1.81, F₀ = 8.46 and F₁ = 8.46 × 2.81 = 23.8.

| Quantity, with attraction | Forbidden | Allowed |
|---|---|---|
| α at the gap, cm⁻¹ | 189 | 65 500 |
| α at 0.05 eV above, cm⁻¹ | 286 | 64 000 |
| Absorbed in 500 nm at 0.05 eV | 1.4 % | 96 % |

The last row is 1 − exp(−αd) for one pass, without reflection. The forbidden-to-allowed ratio is 2.9 × 10⁻³ at the gap and 4.5 × 10⁻³ at 0.05 eV. Attraction raises the forbidden edge more than the allowed one, yet leaves it hundreds of times weaker. The slight fall of the allowed coefficient comes from 1/ω, since kF₀ is almost constant here.

Below the gap the direct lines are p-like. The normalized hydrogen function with l = 1 has, at r = 0,

|R_n1/r|² = (2/na)⁵ [(n−2)!/(2n(n+1)!)] [(n+1)!/(3!(n−2)!)]² = 4(n² − 1)/(9n⁵a⁵).

The series starts at n = 2, with relative weights 1, 0.35, 0.16 and 0.08 for n = 2 to 5. The 1s envelope is even in k while the element is odd, so its pair amplitudes sum to zero and it is absent in this dipole approximation.

**Contribution 5: phonon-assisted absorption**

A photon can virtually lift an electron to a higher odd conduction band of symmetry E_u. An odd E_u phonon then carries it to the lowest band. Two odd steps connect two even states, so parity does not suppress this path at k = 0. Its cost is a second-order amplitude.

Let the optical coupling be Q_E and the phonon coupling a deformation potential D. The phonon energy is Ω, its thermal occupation N, the mass density ρ, and the volume V. A phonon contributes displacement 1/√(2ρVΩ), and the energy denominator is δ = E_odd − ω. The two E_u components have orbital tensors diag(−1,−1,2)/√6 and diag(1,−1,0)/√2. Their squares add to 2/3 on every axis, and the doublet supplies another 2/3.

For a final 1s exciton, summing pair amplitudes gives the envelope at contact, with φ(0)² = 1/(πa³). The exciton may have any total momentum, so its density of states enters:

S_ph = (4/9)Q_E² [D²/(2ρΩδ²)] φ(0)² [(N+1)g(E+R−Ω) + N g(E+R+Ω)],

g(x) = (m_e + m_h)^(3/2) √(2x)/(2π²),

where R is the exciton Rydberg. The two terms describe phonon emission and absorption.

Take Q_E = 0.5 ħ/Å, E_odd = 2.6 eV, Ω = 0.0136 eV, D = 2 eV/Å, ρ = 6.1 g/cm³ and 300 K. Then N = 1.445, δ = 0.45 eV, and α is about 63 cm⁻¹, or 0.22 of the direct forbidden value at the same energy. This is an order of magnitude: D is a chosen value and enters squared, other final states are omitted (higher s states and the continuum raise it to about 79 cm⁻¹, and the 1s exciton of the quartet, for Δ = 0.13 eV and equal masses, adds about 12 cm⁻¹), and kinetic energy, attraction and recoil in the intermediate pair are neglected. Including those three multiplies the estimate by about 1.25 if the odd band has electron mass 1.0, by about 0.45 for mass 0.35 and by about 0.25 for mass 0.21. The emission branch begins at E = Ω − R, below the gap, so the absorption has a background beneath the p lines.

**Further corrections**

- **Photon momentum.** A photon of momentum q gives a residual element even at k = 0. Its squared scale relative to the exciton momentum 1/a is (qa)² = 1.2 × 10⁻³, and the coefficient is below one. For q along a cube axis the model gives 3.6 × 10⁻⁴ from a valence state at k = 0 and 3.6 × 10⁻⁵ for an exciton sharing q between electron and hole. The 1s line then appears with about 6 × 10⁻⁴ of the n = 2 strength, and it vanishes for q along [110] with e along [1,−1,0].
- **Valence mixing.** Take Δ = 0.13 eV and diagonalize the 14 bands formed by c, X_j and the three valence orbitals with spin. Averaged over 300 random pairs of directions at this k, the strength is 0.96 of the linear law. This number belongs to the model only: its single remote level gives a valence doublet that curves upward (mass about +1.3) and only weak anisotropy. The hole energy is 0.24Δ, so mixing in the real band is not small. With valence parameters of the size reported for Cu2O (γ₁ ≈ 1.8, γ₂ ≈ 0.75, γ₃ ≈ −0.37), the strength at this k is about 1.2 times the linear law, and the free-pair S at 0.05 eV is about twice the parabolic value.
- **Field.** An internal field of 0.05 MV/cm is 0.06 of the exciton field scale R/(ea) = 0.86 MV/cm. It changes the continuum at 0.05 eV by about 10 % or less, but it is not small for the p lines. It lowers the Coulomb barrier to −2√(2 × 0.058) R = −0.68R, below the n = 2 level at −0.25R. The lines become resonances 10 to 20 meV wide, comparable with the 13 meV spacing of n = 2 and 3.
- **Grain size.** A cubic grain of edge L = 50 nm adds momentum π/L along each axis. Relative to 1/a, its square is 3π²(a/L)² ≈ 1.3 × 10⁻².

**The real material**

The gap, masses, permittivity and index are rough values for crystalline Cu2O, whose low-temperature spectrum does show a p-like series starting at n = 2 and a phonon-assisted background. The couplings P, Q and Q_E and the remote level are model choices, and they do not reproduce the masses: P with one level 10 eV up gives an electron mass of 1.6, not 1.0. If the valence parameters quoted above come from odd levels above the valence edge, with the E_u part from the band at 2.6 eV, Q_E is 1.1 to 1.2 ħ/Å, which raises every phonon estimate here about five to six times. Since the direct coefficient scales as C², doubling C would quadruple it, so 286 cm⁻¹ is not a prediction for a particular film.

The hydrogenic 1s binding of 0.09 eV is too small; the real value is roughly 0.15 eV. At fixed μ, R = 1/(2μa²), so matching the real value shrinks a by a factor of about 0.78. This raises φ(0)² about 2.1 times and the exciton density of states about 1.2 times, and so the phonon estimate two to three times, to about 160 cm⁻¹. If the quartet 1s exciton has the same binding, it adds about 110 cm⁻¹. Fixed masses understate the rise, because valence mixing makes the hole heavier in the 1s state. With the valence parameters quoted above, the 1s exciton binds by about 0.105 eV at ε = 7.5, with translational mass about 2.2, and the estimate is about 200 cm⁻¹; with ε = 6.5 it binds by 0.14 eV and the estimate is about 370 cm⁻¹. The phonon path is then comparable with the direct one or larger. At 300 K the thermal energy, 0.026 eV, exceeds the model's n = 2 binding of 0.023 eV, so the separate lines of the ideal model should not be assumed in a warm film.

Defects and disorder break the assumption of a perfect crystal. In the 50 nm grains considered here the size effect is small. In an amorphous film, where order may extend over only about a nanometre, L is comparable with a and neither k nor parity is a reliable label. The suppression derived here cannot then be relied on.

For a crystalline absorber with these parameters, the direct absorption length at 0.05 eV above the gap is 1/α ≈ 35 μm. A 500 nm film is therefore nearly transparent close to this edge, provided that defect absorption is small and that the phonon path, whose size rests on the chosen D and Q_E, stays below about 10³ cm⁻¹ (5 % in one pass). This does not extend up to the allowed edge. The direct term grows as k² + 1/a², the quartet opens a second forbidden edge of twice the strength Δ higher, and the phonon denominator δ shrinks. At 0.4 eV above the gap the same model absorbs about 10 % by direct transitions alone and roughly 20 to 35 % with the phonon path.

Numbers in the example were calculated in double precision.
